# Tunnelling electroresistance of a ferroelectric junction with unequal electrode screening: a numerical check

```python
"""Tunnelling electroresistance of a metal 1 / ferroelectric / metal 2 junction.

Result under test: with l_i = lambda_i/eps_i (screening length over electrode
permittivity), reversing the polarisation P changes the mean barrier by
e*sigma*(l1-l2)/eps0, sigma = P*d/(d + eps_b*(l1+l2)), and the conductance
ratio R = G(-)/G(+) at zero temperature tends to C*exp(g*d) for thick barriers
of thickness d.  All conductances here are for zero temperature; at room
temperature thermally excited electrons end this growth in thick barriers.
State s=+1 has P pointing to metal 2, s=-1 to metal 1.  TER = R - 1.
Lengths are in nm, energies in eV, P and sigma in C/m^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

P = 0.10
PHI0 = 1.0            # barrier height without polarisation
E_F = 5.0             # Fermi energy above the band bottom in both metals
EPS_B = 10.0          # background permittivity of the ferroelectric
DEVICE = (0.10, 2.0, 0.05, 2.0)      # lambda1, eps1, lambda2, eps2
CONTROL = (0.10, 2.0, 0.05, 1.0)     # unequal lambda, equal lambda/eps
C_K = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9   # 1/(nm sqrt(eV))
FIELD = 1e-9 / sc.epsilon_0          # C/m^2 -> V/nm
K_F = C_K * np.sqrt(E_F)


def screening_charge(d, dev):
    lam1, e1, lam2, e2 = dev
    return P * d / (d + EPS_B * (lam1 / e1 + lam2 / e2))


def bendings(s, sigma, dev):
    """Electron energy shifts at the two interfaces."""
    lam1, e1, lam2, e2 = dev
    return s * sigma * FIELD * lam1 / e1, -s * sigma * FIELD * lam2 / e2


def mean_kappa(u1, u2):
    r1, r2 = np.sqrt(u1), np.sqrt(u2)
    return 2 * C_K / 3 * (u1 + r1 * r2 + u2) / (r1 + r2)


def mean_inverse_kappa(u1, u2):
    return 2 / (C_K * (np.sqrt(u1) + np.sqrt(u2)))


def growth_rate(sigma, dev):
    k = {}
    for s in (1, -1):
        w1, w2 = bendings(s, sigma, dev)
        k[s] = mean_kappa(PHI0 + w1, PHI0 + w2)
    return 2 * (k[1] - k[-1])


def interface_factor(w, lam):
    """Flux factor of one interface with an exponentially bent metal band."""
    coef, total, slope = 1.0 + 0j, 1.0 + 0j, 1j * K_F
    for n in range(1, 40):
        coef *= C_K**2 * w / (n**2 / lam**2 - 2j * K_F * n / lam)
        total += coef
        slope += (1j * K_F - n / lam) * coef
    q = slope / total
    kappa = C_K * np.sqrt(PHI0 + w)
    return 4 * kappa * q.imag / abs(kappa - q)**2


def log_prefactor_ratio(sigma, dev):
    value = 0.0
    for s in (1, -1):
        w1, w2 = bendings(s, sigma, dev)
        a = interface_factor(w1, dev[0]) * interface_factor(w2, dev[2])
        value -= s * np.log(a / mean_inverse_kappa(PHI0 + w1, PHI0 + w2))
    return value


def log_ratio_formula(d, dev):
    sigma = screening_charge(d, dev)
    return d * growth_rate(sigma, dev) + log_prefactor_ratio(sigma, dev)


def transmission(s, d, dev, kpar2):
    """Schroedinger equation solved slice by slice, screening tails included."""
    lam1, _, lam2, _ = dev
    w1, w2 = bendings(s, screening_charge(d, dev), dev)
    n_m, n_b = 800, 1000
    y = (np.arange(n_m) + 0.5) / 40          # depth in units of lambda
    z = (np.arange(n_b) + 0.5) / n_b
    # ordered from deep in metal 2 back to deep in metal 1
    energy = np.concatenate([(-E_F + w2 * np.exp(-y))[::-1],
                             (PHI0 + w1 + (w2 - w1) * z)[::-1],
                             -E_F + w1 * np.exp(-y)])
    h = np.concatenate([np.full(n_m, lam2 / 40), np.full(n_b, d / n_b),
                        np.full(n_m, lam1 / 40)])[:, None]
    q2 = C_K**2 * energy[:, None] + kpar2[None, :]
    q = np.sqrt(q2 + 0j)
    ch = np.cosh(q * h).real
    sh = (np.sinh(q * h) / q).real
    qsh = q2 * sh
    k = np.sqrt(K_F**2 - kpar2)
    psi, dpsi = np.ones_like(k) + 0j, 1j * k
    for c_i, s_i, t_i in zip(ch, sh, qsh):
        psi, dpsi = c_i * psi - s_i * dpsi, c_i * dpsi - t_i * psi
    incoming = (psi + dpsi / (1j * k)) / 2
    return 1 / np.abs(incoming)**2


T_NODE, T_WEIGHT = np.polynomial.laguerre.laggauss(12)


def conductance(s, d, dev):
    """Conductance per area in units of (2e^2/h)/nm^2."""
    w1, w2 = bendings(s, screening_charge(d, dev), dev)
    j = d * mean_inverse_kappa(PHI0 + w1, PHI0 + w2)
    t = transmission(s, d, dev, T_NODE / j)
    return np.sum(T_WEIGHT * np.exp(T_NODE) * t) / (4 * np.pi * j)


def log_ratio_full(d, dev):
    return np.log(conductance(-1, d, dev) / conductance(1, d, dev))


def poisson(s, d, dev):
    """Finite-volume Thomas-Fermi/Poisson solution with bound charge sheets."""
    lam1, e1, lam2, e2 = dev
    h = 0.0025
    n1, nb, n2 = (int(round(v / h)) for v in (20 * lam1, d, 20 * lam2))
    eps = np.concatenate([np.full(n1, e1), np.full(nb, EPS_B), np.full(n2, e2)])
    scr = np.concatenate([np.full(n1, e1 / lam1**2), np.zeros(nb),
                          np.full(n2, e2 / lam2**2)])
    node_scr = h * (scr[1:] + scr[:-1]) / 2
    band = np.zeros((3, n1 + nb + n2 - 1))
    band[0, 1:] = -eps[1:-1] / h
    band[1] = (eps[1:] + eps[:-1]) / h + node_scr
    band[2, :-1] = -eps[1:-1] / h
    rhs = np.zeros(band.shape[1])
    rhs[n1 - 1] = -s * P * FIELD
    rhs[n1 + nb - 1] = s * P * FIELD
    phi = solve_banded((1, 1), band, rhs)
    charge = -np.sum(node_scr[:n1] * phi[:n1]) / FIELD
    inside = PHI0 - phi[n1 - 1:n1 + nb]
    mean = (np.sum(inside) - (inside[0] + inside[-1]) / 2) / nb
    return charge, inside[0], inside[-1], mean


d0 = 3.0
l1, l2 = DEVICE[0] / DEVICE[1], DEVICE[2] / DEVICE[3]
sigma0 = screening_charge(d0, DEVICE)
shift0 = sigma0 * FIELD * (l1 - l2)
shift_inf = P * FIELD * (l1 - l2)
print(f"P = {P:.2f} C/m^2, barrier = {PHI0:.1f} eV, E_F = {E_F:.1f} eV")
print(f"lambda1, lambda2 = {DEVICE[0]:.2f}, {DEVICE[2]:.2f} nm")
print(f"eps1, eps2, eps_b = {DEVICE[1]:.0f}, {DEVICE[3]:.0f}, {EPS_B:.0f}")
print(f"l1, l2 = {l1:.3f}, {l2:.3f} nm; L = {EPS_B * (l1 + l2):.3f} nm")
print(f"c = sqrt(2m)/hbar = {C_K:.4f} nm^-1 eV^-1/2")
print(f"detailed case d = {d0:.1f} nm")
print(f"sigma = {sigma0:.4f} C/m^2, sigma/P = {sigma0 / P:.4f}")
print(f"depolarising field = {(P - sigma0) * FIELD / EPS_B:.4f} V/nm")

# Electrostatics and WKB integrals
means = {}
for s in (1, -1):
    w1, w2 = bendings(s, sigma0, DEVICE)
    u1, u2 = PHI0 + w1, PHI0 + w2
    charge, p1, p2, means[s] = poisson(s, d0, DEVICE)
    assert abs(charge - s * sigma0) < 1e-3 * sigma0
    assert max(abs(p1 - u1), abs(p2 - u2)) < 1e-3
    assert abs(means[s] - (u1 + u2) / 2) < 1e-3

    def kappa(x):
        return C_K * np.sqrt(u1 + (u2 - u1) * x / d0)
    k_num = quad(kappa, 0, d0)[0] / d0
    j_num = quad(lambda x: 1 / kappa(x), 0, d0)[0]
    assert abs(k_num - mean_kappa(u1, u2)) < 1e-8
    assert abs(j_num - d0 * mean_inverse_kappa(u1, u2)) < 1e-8
    print(f"s={s:+d}: U1, U2, mean = {u1:.4f}, {u2:.4f}, {(u1+u2)/2:.4f} eV")
    print(f"s={s:+d}: K = {k_num:.4f} nm^-1, J = {j_num:.4f} nm^2")
assert abs(means[1] - means[-1] - shift0) < 1e-3
print(f"mean-barrier change: formula {shift0:.4f} eV")
print(f"mean-barrier change: Poisson {means[1] - means[-1]:.4f} eV")

# Transverse-momentum sum checked with a different quadrature
x, wx = np.polynomial.legendre.leggauss(80)
kp2 = K_F**2 * (x + 1) / 2
G = {}
for s in (1, -1):
    G[s] = conductance(s, d0, DEVICE)
    direct = np.sum(wx * transmission(s, d0, DEVICE, kp2)) * K_F**2 / (8 * np.pi)
    assert abs(direct / G[s] - 1) < 2e-3
    ra = 1 / (2 * sc.e**2 / sc.h * G[s] * 1e6)
    print(f"s={s:+d}: resistance-area product = {ra:.4g} ohm um^2")
print(f"R = {G[-1] / G[1]:.2f}, TER = {G[-1] / G[1] - 1:.2f} (full)")
print(f"exponent part g(sigma)*d = {d0 * growth_rate(sigma0, DEVICE):.4f}")
print(f"log prefactor ratio = {log_prefactor_ratio(sigma0, DEVICE):.4f}")

# Thickness dependence
print("d (nm), ln R full, ln R formula, R full:")
table = {}
for d in (2.0, 3.0, 4.0, 5.0, 6.0):
    table[d] = log_ratio_full(d, DEVICE)
    approx = log_ratio_formula(d, DEVICE)
    print(f"  {d:.0f}  {table[d]:.4f}  {approx:.4f}  {np.exp(table[d]):.4g}")
    assert abs(table[d] - approx) < 0.15
print(f"slope of ln R from 5 to 6 nm = {table[6.0] - table[5.0]:.4f} nm^-1")

# Thick-barrier limit: rate and constant
g_inf = growth_rate(P, DEVICE)
step = 1e-4
P_dg = (growth_rate(P * (1 + step), DEVICE)
        - growth_rate(P * (1 - step), DEVICE)) / (2 * step)
screen_part = -EPS_B * (l1 + l2) * P_dg
pref_part = log_prefactor_ratio(P, DEVICE)
lnC = screen_part + pref_part
thick = {d: log_ratio_full(d, DEVICE) for d in (10.0, 20.0, 40.0)}
slope = (thick[40.0] - thick[20.0]) / 20
rest = {d: thick[d] - g_inf * d for d in thick}
lnC_num = (8 * rest[40.0] - 6 * rest[20.0] + rest[10.0]) / 3
small_shift = C_K * shift_inf / np.sqrt(PHI0)
assert g_inf > 0 and abs(slope / g_inf - 1) < 0.01
assert abs(lnC_num - lnC) < 0.01
assert abs(thick[40.0] - log_ratio_formula(40.0, DEVICE)) < 0.03
assert abs(small_shift / g_inf - 1) < 0.05
print(f"saturated mean-barrier change = {shift_inf:.4f} eV")
print(f"limiting rate g: formula {g_inf:.4f} nm^-1")
print(f"slope of ln R from 20 to 40 nm: full {slope:.4f} nm^-1")
print(f"small-shift estimate of g = {small_shift:.4f} nm^-1")
print(f"ln C parts: screening {screen_part:.4f}, prefactor {pref_part:.4f}")
print(f"ln C: formula {lnC:.4f}, full extrapolated {lnC_num:.4f}")
print(f"C = {np.exp(lnC):.4f}; thickness per decade = {np.log(10)/g_inf:.3f} nm")

# Unequal screening lengths with equal lambda/eps: no exponential growth
c10, c20 = (log_ratio_full(d, CONTROL) for d in (10.0, 20.0))
assert abs(c20 - c10) < 0.03
assert thick[20.0] - thick[10.0] > 10
print(f"control: eps1, eps2 = {CONTROL[1]:.0f}, {CONTROL[3]:.0f}, l1 = l2")
print(f"control ln R at 10, 20 nm = {c10:.4f}, {c20:.4f}")
print(f"device ln R at 10, 20 nm = {thick[10.0]:.4f}, {thick[20.0]:.4f}")
print("all good")
```

Printed output:

```
P = 0.10 C/m^2, barrier = 1.0 eV, E_F = 5.0 eV
lambda1, lambda2 = 0.10, 0.05 nm
eps1, eps2, eps_b = 2, 2, 10
l1, l2 = 0.050, 0.025 nm; L = 0.750 nm
c = sqrt(2m)/hbar = 5.1232 nm^-1 eV^-1/2
detailed case d = 3.0 nm
sigma = 0.0800 C/m^2, sigma/P = 0.8000
depolarising field = 0.2259 V/nm
s=+1: U1, U2, mean = 1.4518, 0.7741, 1.1129 eV
s=+1: K = 5.3835 nm^-1, J = 0.5618 nm^2
s=-1: U1, U2, mean = 0.5482, 1.2259, 0.8871 eV
s=-1: K = 4.7950 nm^-1, J = 0.6339 nm^2
mean-barrier change: formula 0.2259 eV
mean-barrier change: Poisson 0.2259 eV
s=+1: resistance-area product = 3.891e+12 ohm um^2
s=-1: resistance-area product = 1.544e+11 ohm um^2
R = 25.20, TER = 24.20 (full)
exponent part g(sigma)*d = 3.5309
log prefactor ratio = -0.3284
d (nm), ln R full, ln R formula, R full:
  2  1.8714  1.8418  6.498
  3  3.2269  3.2024  25.2
  4  4.6352  4.6143  103.1
  5  6.0697  6.0514  432.5
  6  7.5190  7.5028  1843
slope of ln R from 5 to 6 nm = 1.4493 nm^-1
saturated mean-barrier change = 0.2824 eV
limiting rate g: formula 1.4867 nm^-1
slope of ln R from 20 to 40 nm: full 1.4848 nm^-1
small-shift estimate of g = 1.4465 nm^-1
ln C parts: screening -1.1826, prefactor -0.4456
ln C: formula -1.6282, full extrapolated -1.6280
C = 0.1963; thickness per decade = 1.549 nm
control: eps1, eps2 = 2, 1, l1 = l2
control ln R at 10, 20 nm = -0.0275, -0.0286
device ln R at 10, 20 nm = 13.3840, 28.1823
all good
```
